# Half-damage recoil energy for an inverse-square spectrum: the geometric mean: a program that tests the result

```python
"""
Result under test: if recoils have the spectrum C/T^2 between a displacement
threshold T_d and a maximum T_m, and damage is proportional to T, then half of
the damage comes from recoils above T_star = sqrt(T_d*T_m).

Symbols: T recoil energy (eV); E projectile energy (eV); b impact parameter (pm);
d collision diameter (pm); theta centre-of-mass scattering angle;
share(T) fraction of the damage made by primary recoils with energy above T.
Independent road: classical orbits are integrated numerically and damage is
summed over impact parameters, without using the inverse-square spectrum.
Example: 1 MeV protons in a thin silicon layer.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import brentq

# ---- inputs (threshold, mean excitation energy: rough typical values) ----
E = 1.0e6                       # eV
T_d = 20.0                      # eV
Z1, Z2 = 1, 14
m = sc.m_p / sc.atomic_mass     # u
M = 28.085                      # u
lattice_nm = 0.543
layer_um = 1.0
I_mean = 170.0                  # eV

# ---- derived quantities ----
atoms_cm3 = 8 / (lattice_nm * 1e-7) ** 3
T_m = 4 * m * M / (m + M) ** 2 * E
E_cm = E * M / (m + M)
e2 = sc.e / (4 * np.pi * sc.epsilon_0) * 1e12       # eV pm
d = Z1 * Z2 * e2 / E_cm
R = T_m / T_d
T_star = np.sqrt(T_d * T_m)
bohr_pm = sc.physical_constants["Bohr radius"][0] * 1e12
hartree_eV = sc.physical_constants["Hartree energy in eV"][0]
thomas_fermi = (9 * np.pi ** 2 / 128) ** (1 / 3)
a_screen = thomas_fermi * bohr_pm / (Z1 ** 0.23 + Z2 ** 0.23)

# ---- kinematics: energy lost by the projectile, from velocity vectors ----
v = np.sqrt(2 * E / m)
for angle in (0.3, 1.2, 2.5, np.pi):
    v_cm = m * v / (m + M)
    v_rel = M * v / (m + M)
    v_out = np.array([v_cm + v_rel * np.cos(angle), v_rel * np.sin(angle)])
    lost = E - 0.5 * m * (v_out @ v_out)
    assert abs(lost / (T_m * np.sin(angle / 2) ** 2) - 1) < 1e-9

# ---- numerical orbits ----
nodes, weights = np.polynomial.legendre.leggauss(200)
phi = (nodes + 1) * np.pi / 4
w_phi = weights * np.pi / 4


def screening(u, screened):
    """Universal screening function at distance 1/u, or 1 for bare Coulomb."""
    if not screened:
        return np.ones_like(u)
    x = 1 / (a_screen * u)
    return (0.18175 * np.exp(-3.19980 * x) + 0.50986 * np.exp(-0.94229 * x)
            + 0.28022 * np.exp(-0.40290 * x) + 0.02817 * np.exp(-0.20162 * x))


def recoil_energy(b, screened=False):
    """Recoil energy from quadrature of the orbit with impact parameter b."""
    b = np.atleast_1d(np.asarray(b, dtype=float))[:, None]
    u0 = 1 / b                                  # inverse closest approach
    for _ in range(40):
        s = d * screening(u0, screened)
        u0 = 2 / (s + np.sqrt(s ** 2 + 4 * b ** 2))
    u = u0 * np.cos(phi)
    radial = (d * (u0 * screening(u0, screened) - u * screening(u, screened))
              + (b * u0 * np.sin(phi)) ** 2)
    integral = np.sum(w_phi * np.sin(phi) / np.sqrt(radial), axis=1)
    theta = np.pi - 2 * b[:, 0] * u0[:, 0] * integral
    return T_m * np.sin(theta / 2) ** 2


def impact_for(T, screened=False):
    return brentq(lambda b: recoil_energy(b, screened)[0] - T,
                  1e-3 * d, 5.0, xtol=1e-13)


class Damage:
    """Damage summed over impact parameters for a given yield per recoil."""
    def __init__(self, yield_of_T, screened=False):
        self.b_max = impact_for(T_d, screened)
        b = np.geomspace(1e-4 * d, self.b_max, 3001)
        self.T = recoil_energy(b, screened)
        cum = cumulative_trapezoid(yield_of_T(self.T) * 2 * np.pi * b ** 2,
                                   np.log(b), initial=0)
        self.total = cum[-1]                    # pm^2 times displacements
        self.part = cum / cum[-1]

    def share(self, T):
        return np.interp(np.log(T), np.log(self.T[::-1]), self.part[::-1])

    def half_energy(self):
        return np.exp(np.interp(0.5, self.part, np.log(self.T)))


# ---- inverse-square spectrum from orbits ----
for b in (0.5 * d, 3 * d, 12 * d, 35 * d):
    h = 1e-3 * b
    slope = (recoil_energy(b + h)[0] - recoil_energy(b - h)[0]) / (2 * h)
    spectrum = 2 * np.pi * b / abs(slope)
    formula = np.pi * d ** 2 * T_m / (4 * recoil_energy(b)[0] ** 2)
    assert abs(spectrum / formula - 1) < 1e-4   # finite-difference error

# ---- damage shares, half-damage energy, number fraction, total ----
def linear_yield(T):
    return 0.4 * T / T_d


linear = Damage(linear_yield)
for T in (50.0, 500.0, T_star, 2.0e4):
    assert abs(linear.share(T) - np.log(T_m / T) / np.log(R)) < 1e-4
assert abs(linear.half_energy() / T_star - 1) < 1e-3
number_fraction = 1 / (1 + np.sqrt(R))
number_orbits = (impact_for(T_star) / linear.b_max) ** 2
assert abs(number_orbits / number_fraction - 1) < 1e-5
sigma_primary = np.pi * d ** 2 / 4 * (R - 1)
assert abs(np.pi * linear.b_max ** 2 / sigma_primary - 1) < 1e-5
total_formula = 0.4 * np.pi * d ** 2 / 4 * R * np.log(R)
assert abs(linear.total / total_formula - 1) < 1e-4

# ---- other spectra T^(-p): half-damage energy is a power mean ----
def half_by_quadrature(p):
    def damage(lo, hi):
        return quad(lambda x: np.exp((2 - p) * x), np.log(lo), np.log(hi),
                    epsabs=0, epsrel=1e-10, limit=200)[0]
    whole = damage(T_d, T_m)
    return np.exp(brentq(lambda x: damage(np.exp(x), T_m) / whole - 0.5,
                         np.log(T_d * 1.001), np.log(T_m * 0.999)))


def power_mean(p):
    q = 2 - p
    return ((T_d ** q + T_m ** q) / 2) ** (1 / q)


for p in (0.0, 1.5, 2.5):
    assert abs(half_by_quadrature(p) / power_mean(p) - 1) < 1e-6
assert abs(half_by_quadrature(2.0) / T_star - 1) < 1e-6

# ---- neglected effects ----
def plateau_yield(T):
    return np.maximum(1.0, 0.4 * T / T_d)


k_el = (32 / (3 * np.pi) * 2 ** 0.75
        * np.sqrt(sc.m_e / (M * sc.atomic_mass)) * Z2 ** (2 / 3))
E_lind = 2 * np.sqrt(2) * Z2 ** (7 / 3) * hartree_eV / thomas_fermi


def damage_fraction(T):
    """Part of the recoil energy left for atomic collisions."""
    eps = T / E_lind
    g = 3.4008 * eps ** (1 / 6) + 0.40244 * eps ** 0.75 + eps
    return 1 / (1 + k_el * g)


plateau = Damage(plateau_yield)
plateau_formula = T_star * np.exp(-(1.5 - np.log(2.5)) / 2)
assert plateau_formula > 2.5 * T_d
assert abs(plateau.half_energy() / plateau_formula - 1) < 2e-3  # kink on grid
electronic = Damage(lambda T: linear_yield(T * damage_fraction(T)))
assert electronic.half_energy() < T_star
screened = Damage(linear_yield, screened=True)
assert abs(screened.half_energy() / T_star - 1) < 0.03
combined = Damage(lambda T: plateau_yield(T * damage_fraction(T)), screened=True)
assert combined.half_energy() < min(plateau.half_energy(),
                                    electronic.half_energy())

per_um = atoms_cm3 * 1e-20 * 1e-4               # pm^2 -> events per um
mv2 = 2 * E * sc.m_e / sc.m_p                   # electron mass times v^2, eV
stopping = (4 * np.pi * atoms_cm3 * 1e-30 * Z2 * e2 ** 2 / mv2
            * np.log(2 * mv2 / I_mean)) * 1e6   # eV per um
loss = stopping * layer_um
T_star_exit = T_star * np.sqrt(1 - loss / E)
mc2 = sc.m_p * sc.c ** 2 / sc.e
Mc2 = M * sc.atomic_mass * sc.c ** 2 / sc.e
T_m_rel = 2 * Mc2 * (E ** 2 + 2 * E * mc2) / ((mc2 + Mc2) ** 2 + 2 * Mc2 * E)
nuclear_fm = 1.2 * (1 + M ** (1 / 3))

# ---- output ----
def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("proton energy E", E / 1e6, "MeV")
show("threshold T_d (rough)", T_d, "eV")
show("proton mass", m, "u", 5)
show("silicon mass", M, "u", 5)
show("silicon lattice constant", lattice_nm, "nm")
show("silicon atom density", atoms_cm3, "cm^-3")
show("layer thickness", layer_um, "um")
show("maximum recoil energy T_m", T_m / 1e3, "keV")
show("centre-of-mass energy", E_cm / 1e3, "keV")
show("collision diameter d", d, "pm")
show("ratio T_m/T_d", R)
show("ln(T_m/T_d)", np.log(R))
show("half-damage energy T_star, formula", T_star / 1e3, "keV")
show("half-damage energy, orbits", linear.half_energy() / 1e3, "keV")
show("damage share above T_star, orbits", linear.share(T_star))
show("damage share per decade of T", np.log(10) / np.log(R))
show("number fraction above T_star, formula", number_fraction)
show("number fraction above T_star, orbits", number_orbits)
show("largest displacing impact parameter", linear.b_max, "pm")
show("primary displacement cross section", sigma_primary, "pm^2")
show("primary recoils per proton in layer", sigma_primary * per_um * layer_um)
show("displacements per proton, linear", linear.total * per_um * layer_um)
show("half-damage energy for p=0", power_mean(0.0) / 1e3, "keV")
show("half-damage energy for p=1.5", power_mean(1.5) / 1e3, "keV")
show("half-damage energy for p=2.5", power_mean(2.5) / 1e3, "keV")
print("Neglected effects, one at a time:")
show("plateau: half-damage energy, formula", plateau_formula / 1e3, "keV")
show("plateau: half-damage energy, orbits", plateau.half_energy() / 1e3, "keV")
show("damage-energy fraction at T_star", damage_fraction(T_star), "", 3)
show("damage-energy fraction at T_m", damage_fraction(T_m), "", 3)
show("electronic loss: half-damage energy",
     electronic.half_energy() / 1e3, "keV")
show("screening length", a_screen, "pm")
show("screening: half-damage energy", screened.half_energy() / 1e3, "keV")
show("screening: change of primary cross section",
     100 * ((screened.b_max / linear.b_max) ** 2 - 1), "%", 2)
print("Plateau, electronic loss and screening together:")
show("combined half-damage energy", combined.half_energy() / 1e3, "keV")
show("combined damage share above T_star", combined.share(T_star), "", 3)
show("combined displacements per proton", combined.total * per_um * layer_um)
print("Other checks of the example:")
show("T_star if T_d = 15 eV", np.sqrt(15 * T_m) / 1e3, "keV")
show("T_star if T_d = 30 eV", np.sqrt(30 * T_m) / 1e3, "keV")
show("mean excitation energy (rough)", I_mean, "eV")
show("proton energy loss in layer", loss / 1e3, "keV", 2)
show("T_star at layer exit", T_star_exit / 1e3, "keV")
show("relativistic change of T_m", 100 * (T_m_rel / T_m - 1), "%", 2)
show("head-on closest approach", d * 1e3, "fm", 3)
show("sum of nuclear radii (rough)", nuclear_fm, "fm", 2)
print("tests ok")
```

Output:

```
proton energy E: 1 MeV
threshold T_d (rough): 20 eV
proton mass: 1.0073 u
silicon mass: 28.085 u
silicon lattice constant: 0.543 nm
silicon atom density: 4.997e+22 cm^-3
layer thickness: 1 um
maximum recoil energy T_m: 133.7 keV
centre-of-mass energy: 965.4 keV
collision diameter d: 0.02088 pm
ratio T_m/T_d: 6685
ln(T_m/T_d): 8.808
half-damage energy T_star, formula: 1.635 keV
half-damage energy, orbits: 1.635 keV
damage share above T_star, orbits: 0.5
damage share per decade of T: 0.2614
number fraction above T_star, formula: 0.01208
number fraction above T_star, orbits: 0.01208
largest displacing impact parameter: 0.8536 pm
primary displacement cross section: 2.289 pm^2
primary recoils per proton in layer: 0.1144
displacements per proton, linear: 0.4031
half-damage energy for p=0: 94.54 keV
half-damage energy for p=1.5: 34.25 keV
half-damage energy for p=2.5: 0.07808 keV
Neglected effects, one at a time:
plateau: half-damage energy, formula: 1.221 keV
plateau: half-damage energy, orbits: 1.221 keV
damage-energy fraction at T_star: 0.768
damage-energy fraction at T_m: 0.449
electronic loss: half-damage energy: 0.9785 keV
screening length: 16.53 pm
screening: half-damage energy: 1.664 keV
screening: change of primary cross section: -1.8 %
Plateau, electronic loss and screening together:
combined half-damage energy: 0.6409 keV
combined damage share above T_star: 0.398
combined displacements per proton: 0.3273
Other checks of the example:
T_star if T_d = 15 eV: 1.416 keV
T_star if T_d = 30 eV: 2.003 keV
mean excitation energy (rough): 170 eV
proton energy loss in layer: 43 keV
T_star at layer exit: 1.6 keV
relativistic change of T_m: 0.046 %
head-on closest approach: 20.9 fm
sum of nuclear radii (rough): 4.8 fm
tests ok
```
